**Testing the electronic conductivity minimum of an acceptor-doped oxide**

The program tests that the electron concentration \(n\) and hole concentration \(p\) vary as \(P^{-1/4}\) and \(P^{1/4}\) with oxygen pressure \(P\), and that \(\sigma=e(\mu_n n+\mu_p p)\) is minimal where \(\mu_n n=\mu_p p\). Here \(\mu_n\) and \(\mu_p\) are the carrier mobilities. It solves full charge neutrality by root finding and asserts that the solutions make a dilute free energy stationary. A numerical search for the lowest conductivity is compared with the formulas for its position and value, and sampled pressures test the hyperbolic-cosine shape. Further assertions cover the loss of the quarter powers, ionic conduction, acceptor–vacancy complexes, hole traps, a furnace error and surface layers. For the rough 1000 K parameters, the minimum is \(4.27\times10^{-6}\) S/cm at \(8.74\times10^{-9}\) Torr, with twice as many holes as electrons. The output also shows an ionic conductivity about 190 times larger, and a 17-fold shift of the minimum pressure for a 500 nm film with an assumed 0.5 V surface potential and abrupt depletion layers.

## Check in Python

```python
"""Electron and hole conduction in an oxide with acceptor-fixed vacancies.

Result under test: n varies as P**(-1/4), p as P**(+1/4), and the electronic
conductivity e*(mu_n*n + mu_p*p) is minimal where mu_n*n = mu_p*p.
n, p: electron and hole concentrations; V: free doubly charged oxygen
vacancies; A: all single acceptors (concentrations in cm^-3).
P: oxygen pressure in Torr; mu: mobility in cm^2/(V s); energies in eV.
K_red = n^2 V sqrt(P), K_pair = n p.
The reference solution keeps all charges in the neutrality condition.
Material parameters are rough round values for doped strontium titanate.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

E = const.e
KB = const.k / const.e
T = 1000.0
A = 1e19
GAP = 2.7
N_BAND = 1e21             # effective density of states of either band
H_RED = 6.0
K_RED_PREFACTOR = 1e73    # cm^-9 Torr^(1/2)
MU_N, MU_P, MU_V = 0.12, 0.06, 5e-4
OXYGEN_SITES = 5e22
NEIGHBOURS = 6            # oxygen sites next to one acceptor
BINDING = 0.3
SHALLOW, DEEP = 0.3, 1.0  # hole trap depths


def reaction_constants(temperature):
    kt = KB * temperature
    k_red = K_RED_PREFACTOR * np.exp(-H_RED / kt)
    k_pair = N_BAND**2 * np.exp(-GAP / kt)
    return k_red, k_pair


def equilibrium(pressure, temperature=T, trap=None, binding=None):
    """Return n, p, V, ionized acceptors and acceptor-vacancy complexes."""
    kt = KB * temperature
    k_red, k_pair = reaction_constants(temperature)
    k_trap = 0.0 if trap is None else np.exp(trap / kt) / N_BAND
    k_bind = 0.0
    if binding is not None:
        k_bind = NEIGHBOURS / OXYGEN_SITES * np.exp(binding / kt)

    def species(log_n):
        n = np.exp(log_n)
        p = k_pair / n
        v = k_red / (n**2 * np.sqrt(pressure))
        ionized = A / (1 + k_trap * p + k_bind * v)
        return n, p, v, ionized, k_bind * ionized * v

    def charge(log_n):
        n, p, v, ionized, pair = species(log_n)
        return p + 2 * v + pair - ionized - n

    root = brentq(charge, np.log(1e4), np.log(1e23), xtol=1e-14, rtol=1e-15)
    return species(root)


def electronic(state, weight_n=1.0, weight_p=1.0):
    return E * (weight_n * MU_N * state[0] + weight_p * MU_P * state[1])


def ionic(state):
    return 2 * E * MU_V * state[2]


def pressure_of_minimum(conductivity, **model):
    """Search for the minimum without using its analytic condition."""
    def objective(log_pressure):
        return conductivity(equilibrium(10**log_pressure, **model)) * 1e6
    found = minimize_scalar(objective, bounds=(-14, -3), method="bounded",
                            options={"xatol": 1e-8})
    assert found.success
    return 10**found.x


def slope(index, pressure, **model):
    step = 0.01
    high = equilibrium(pressure * np.exp(step), **model)[index]
    low = equilibrium(pressure * np.exp(-step), **model)[index]
    return np.log(high / low) / (2 * step)


def close(value, expected, tolerance):
    assert abs(value / expected - 1) < tolerance, (value, expected)


K_RED, K_PAIR = reaction_constants(T)
KT = KB * T

# Mass action from stationarity of the dilute free energy.
mp.mp.dps = 45


def free_energy(n, p, v, pressure):
    """Free energy density over kT, with oxygen exchanged with the gas."""
    kt = mp.mpf(KT)
    gas_entropy = mp.log(mp.mpf(K_RED_PREFACTOR)
                         / (mp.mpf(N_BAND)**2 * OXYGEN_SITES))
    vacancy_cost = (mp.mpf(H_RED) - 2 * mp.mpf(GAP)) / kt - gas_entropy
    vacancy_cost += mp.log(pressure) / 2
    return (n * (mp.log(n / N_BAND) - 1 + mp.mpf(GAP) / kt)
            + p * (mp.log(p / N_BAND) - 1)
            + v * (mp.log(v / OXYGEN_SITES) - 1 + vacancy_cost))


for pressure in (1e-14, 1e-8, 1.0):
    n0, p0, v0 = [mp.mpf(float(x)) for x in equilibrium(pressure)[:3]]
    for dn, dp, dv in ((1, 1, 0), (2, 0, 1)):
        h = min(n0, p0) * mp.mpf("1e-6")
        plus = free_energy(n0 + dn*h, p0 + dp*h, v0 + dv*h, pressure)
        minus = free_energy(n0 - dn*h, p0 - dp*h, v0 - dv*h, pressure)
        centre = free_energy(n0, p0, v0, pressure)
        assert abs((plus - minus) / (2 * h)) < 1e-8
        assert plus + minus - 2 * centre > 0

# Quarter powers, and their loss when carriers rival the acceptors.
for pressure in (1e-14, 1e-8, 1e-2):
    assert abs(slope(0, pressure) + 0.25) < 5e-4
    assert abs(slope(1, pressure) - 0.25) < 5e-4
    close(equilibrium(pressure)[0],
          np.sqrt(2 * K_RED / A) * pressure**-0.25, 1e-3)
for pressure in (1e-25, 1e-21, 1e4):
    n, p, v = equilibrium(pressure)[:3]
    close(slope(0, pressure), -0.25 / (1 + (n + p) / (4 * v)), 1e-4)
edge_n = 0.02 * A
P_LOW = (2 * K_RED / (A * edge_n**2))**2
P_HIGH = (2 * K_RED * edge_n**2 / (A * K_PAIR**2))**2
for pressure in (P_LOW, P_HIGH):
    assert abs(abs(slope(0, pressure)) / 0.25 - 0.99) < 1e-3

# Position, value and shape of the electronic minimum.
p_min = pressure_of_minimum(electronic)
state = equilibrium(p_min)
sigma_min = electronic(state)
close(p_min, (2 * MU_N * K_RED / (MU_P * A * K_PAIR))**2, 1e-4)
close(MU_N * state[0], MU_P * state[1], 1e-4)
close(sigma_min, 2 * E * np.sqrt(MU_N * MU_P * K_PAIR), 1e-8)
for pressure in (1e-14, 1e-11, 1e-5, 1e-2):
    close(electronic(equilibrium(pressure)) / sigma_min,
          np.cosh(np.log(pressure / p_min) / 4), 1e-3)
log_equal = brentq(lambda x: np.log(equilibrium(10**x)[0]
                                  / equilibrium(10**x)[1]), -14, -3)
p_equal = 10**log_equal
close(p_min / p_equal, (MU_N / MU_P)**2, 1e-4)
sigma_equal = electronic(equilibrium(p_equal))

# Total conductivity. Its weak minimum sits on a large ionic background,
# so rounding permits a less sharp location than for electrons alone.
p_total = pressure_of_minimum(lambda s: electronic(s) + ionic(s))
total_shift = ((MU_N + MU_V) * MU_P / ((MU_P - MU_V) * MU_N))**2
close(p_total / p_min, total_shift, 2e-3)

# Complexes and hole traps.
p_bound = pressure_of_minimum(electronic, binding=BINDING)
bound = equilibrium(p_bound, binding=BINDING)
close(MU_N * bound[0], MU_P * bound[1], 1e-4)
close(p_bound / p_min, (state[2] / bound[2])**2, 1e-3)
assert abs(slope(0, p_bound, binding=BINDING) + 0.25) < 5e-4
bound_share = bound[4] / (bound[2] + bound[4])
P_AIR = 160.0
trap_results = []
for depth in (SHALLOW, DEEP):
    p_trap = pressure_of_minimum(electronic, trap=depth)
    trapped = equilibrium(p_trap, trap=depth)
    close(MU_N * trapped[0], MU_P * trapped[1], 1e-4)
    air = equilibrium(P_AIR, trap=depth)
    fraction = 1 - air[3] / A
    hole_slope = slope(1, P_AIR, trap=depth)
    # Free holes are neglected against ionized acceptors in this formula.
    assert abs(hole_slope - 0.5 / (2 + fraction)) < 4e-3
    trap_results.append((depth, p_trap / p_min, fraction, hole_slope))

# Furnace error, with fixed gap, mobilities and prefactors.
p_hot = pressure_of_minimum(electronic, temperature=T + 10)
heat_factor = np.exp(2 * (H_RED - GAP) / KB * (1 / T - 1 / (T + 10)))
close(p_hot / p_min, heat_factor, 1e-3)

# Positive surface potential with an abrupt vacancy-depleted layer.
PERMITTIVITY, SURFACE_V = 100.0, 0.5
width_nm = 1e9 * np.sqrt(2 * PERMITTIVITY * const.epsilon_0 * SURFACE_V
                        / (E * A * 1e6))
electron_extra = 2 * width_nm * quad(
    lambda x: np.expm1(SURFACE_V * (1 - x)**2 / KT), 0, 1)[0]
hole_extra = 2 * width_nm * quad(
    lambda x: np.expm1(-SURFACE_V * (1 - x)**2 / KT), 0, 1)[0]
surface_results = []
for thickness in (5e5, 500.0):
    factor_n = 1 + electron_extra / thickness
    factor_p = 1 + hole_extra / thickness
    p_surface = pressure_of_minimum(
        lambda s: electronic(s, factor_n, factor_p))
    close(p_surface / p_min, (factor_n / factor_p)**2, 1e-3)
    surface_results.append((thickness, factor_n, factor_p, p_surface / p_min))

# Frozen vacancies keep the hole excess; complexes and hot trapping neglected.
T_USE = 400.0
hole_excess = state[1] - state[0]
intrinsic_use = np.sqrt(reaction_constants(T_USE)[1])
trap_use = np.exp(SHALLOW / (KB * T_USE)) / N_BAND
free_use = hole_excess / (1 + A * trap_use)
assert free_use > 100 * intrinsic_use

print(f"Temperature: {T:.0f} K; kT: {KT:.5f} eV")
print(f"Acceptors: {A:.2e} cm^-3; vacancies A/2: {A/2:.2e} cm^-3")
print(f"Gap: {GAP:.1f} eV; band densities, each: {N_BAND:.1e} cm^-3")
print(f"Reduction energy: {H_RED:.1f} eV")
print(f"Reduction prefactor: {K_RED_PREFACTOR:.1e} cm^-9 Torr^0.5")
print(f"Mobilities n, p, V: {MU_N}, {MU_P}, {MU_V} cm^2/(V s)")
print(f"K_red: {K_RED:.4e} cm^-9 Torr^0.5")
print(f"K_i: {K_PAIR:.4e} cm^-6; root: {np.sqrt(K_PAIR):.4e} cm^-3")
print(f"Electron law at 1 Torr: {np.sqrt(2*K_RED/A):.4e} cm^-3")
print(f"P_min: {p_min:.4e} Torr = {p_min*const.torr:.4e} Pa")
print(f"At P_min: n {state[0]:.4e}, p {state[1]:.4e} cm^-3")
print(f"Each contribution: {E*MU_N*state[0]:.4e} S/cm")
print(f"Minimum electronic conductivity: {sigma_min:.4e} S/cm")
print(f"Equal concentrations at: {p_equal:.4e} Torr")
print(f"Conductivity there / minimum: {sigma_equal/sigma_min:.5f}")
for pressure in (1e-14, 1e-11, 1e-5, 1e-2):
    n, p = equilibrium(pressure)[:2]
    print(f"P {pressure:.0e} Torr: n {n:.3e}, p {p:.3e} cm^-3")
    print(f"  sigma_n {E*MU_N*n:.3e}, sigma_p {E*MU_P*p:.3e} S/cm")
print(f"Slopes n, p at P_min: {slope(0,p_min):.5f}, {slope(1,p_min):.5f}")
print(f"Rough one-percent slope limits, fixed V: {P_LOW:.2e}, {P_HIGH:.2e} Torr")
print(f"Ionic conductivity at P_min: {ionic(state):.4e} S/cm")
print(f"Ionic / electronic at P_min: {ionic(state)/sigma_min:.1f}")
print(f"Total minimum / electronic P_min: {total_shift:.4f} (formula)")
print(f"Binding: {BINDING} eV; bound vacancies: {100*bound_share:.2f} %")
print(f"P_min factor from complexes: {p_bound/p_min:.4f}")
for depth, shift, fraction, hole_slope in trap_results:
    print(f"Trap {depth:.1f} eV: P_min factor {shift:.4f}")
    print(f"  at {P_AIR:.0f} Torr: neutral acceptors {100*fraction:.2f} %")
    print(f"  hole slope there: {hole_slope:.4f}")
print(f"Largest carrier / band density at P_min: {state[1]/N_BAND:.2e}")
print(f"P_min factor for +10 K: {p_hot/p_min:.3f}")
print(f"Relative permittivity: {PERMITTIVITY:.0f}; surface: {SURFACE_V} V")
print(f"Depletion width per surface: {width_nm:.2f} nm")
print(f"Extra electron thickness, two surfaces: {electron_extra:.1f} nm")
for thickness, factor_n, factor_p, shift in surface_results:
    print(f"Thickness {thickness:.0f} nm: P_min factor {shift:.3f}")
    print(f"  electron, hole factors: {factor_n:.4f}, {factor_p:.4f}")
print(f"Frozen hole excess from P_min: {hole_excess:.3e} cm^-3")
print(f"At {T_USE:.0f} K: root K_i {intrinsic_use:.2e} cm^-3")
print(f"  free holes with {SHALLOW} eV traps: {free_use:.2e} cm^-3")
print("OK")
```

Output:

```
Temperature: 1000 K; kT: 0.08617 eV
Acceptors: 1.00e+19 cm^-3; vacancies A/2: 5.00e+18 cm^-3
Gap: 2.7 eV; band densities, each: 1.0e+21 cm^-3
Reduction energy: 6.0 eV
Reduction prefactor: 1.0e+73 cm^-9 Torr^0.5
Mobilities n, p, V: 0.12, 0.06, 0.0005 cm^2/(V s)
K_red: 5.7721e+42 cm^-9 Torr^0.5
K_i: 2.4694e+28 cm^-6; root: 1.5714e+14 cm^-3
Electron law at 1 Torr: 1.0744e+12 cm^-3
P_min: 8.7417e-09 Torr = 1.1655e-06 Pa
At P_min: n 1.1112e+14, p 2.2224e+14 cm^-3
Each contribution: 2.1364e-06 S/cm
Minimum electronic conductivity: 4.2727e-06 S/cm
Equal concentrations at: 2.1854e-09 Torr
Conductivity there / minimum: 1.06066
P 1e-14 Torr: n 3.397e+15, p 7.269e+12 cm^-3
  sigma_n 6.531e-05, sigma_p 6.988e-08 S/cm
P 1e-11 Torr: n 6.042e+14, p 4.087e+13 cm^-3
  sigma_n 1.162e-05, sigma_p 3.929e-07 S/cm
P 1e-05 Torr: n 1.911e+13, p 1.292e+15 cm^-3
  sigma_n 3.674e-07, sigma_p 1.242e-05 S/cm
P 1e-02 Torr: n 3.399e+12, p 7.265e+15 cm^-3
  sigma_n 6.535e-08, sigma_p 6.984e-05 S/cm
Slopes n, p at P_min: -0.25000, 0.25000
Rough one-percent slope limits, fixed V: 8.33e-22, 5.73e+03 Torr
Ionic conductivity at P_min: 8.0108e-04 S/cm
Ionic / electronic at P_min: 187.5
Total minimum / electronic P_min: 1.0254 (formula)
Binding: 0.3 eV; bound vacancies: 3.69 %
P_min factor from complexes: 1.0780
Trap 0.3 eV: P_min factor 1.0000
  at 160 Torr: neutral acceptors 0.26 %
  hole slope there: 0.2486
Trap 1.0 eV: P_min factor 1.0493
  at 160 Torr: neutral acceptors 79.91 %
  hole slope there: 0.1765
Largest carrier / band density at P_min: 2.22e-07
P_min factor for +10 K: 2.135
Relative permittivity: 100; surface: 0.5 V
Depletion width per surface: 23.51 nm
Extra electron thickness, two surfaces: 1466.2 nm
Thickness 500000 nm: P_min factor 1.006
  electron, hole factors: 1.0029, 0.9999
Thickness 500 nm: P_min factor 17.481
  electron, hole factors: 3.9323, 0.9405
Frozen hole excess from P_min: 1.111e+14 cm^-3
At 400 K: root K_i 9.79e+03 cm^-3
  free holes with 0.3 eV traps: 1.81e+12 cm^-3
OK
```
